# Tunnel Junction Noise from Forward and Backward Poisson Crossings: test program

```python
"""
Result under test: the low-frequency, one-sided current noise of a tunnel
junction is S = 2 e I coth(e V / 2 k T).
  e      elementary charge (positive)      k, T   Boltzmann constant, temperature
  V      bias; the left reservoir lies e*V above the right one
  I      mean current = e * (forward rate - backward rate)
Assumed: independent Poissonian crossings, weak transmission, one temperature.
The formula is compared with exact free-fermion dynamics, with simulated random
events, and with rates integrated over a model MgO barrier.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import eigh, block_diag
from scipy.special import expit

e, h, hbar, kB = const.e, const.h, const.hbar, const.k


def coth(x):
    return 1.0 / np.tanh(x)


def filled(energy, mu, kT):
    return expit(-(energy - mu) / kT)


def empty(energy, mu, kT):
    return expit((energy - mu) / kT)


# ---------- exact free fermions on two joined chains (hopping = hbar = e = 1)
def chain_slopes(link, bias, kT, half=200, t1=60.0, t2=160.0):
    """Growth rates of mean and variance of the charge moved left to right."""
    h_half = np.diag(np.ones(half - 1), 1)
    h_half = h_half + h_half.T
    levels, modes = eigh(h_half)
    c_left = (modes * filled(levels, bias / 2, kT)) @ modes.T
    c_right = (modes * filled(levels, -bias / 2, kT)) @ modes.T
    occupation = block_diag(c_left, c_right)
    hole = np.eye(2 * half) - occupation
    h_full = block_diag(h_half, h_half)
    h_full[half - 1, half] = h_full[half, half - 1] = link
    energy, states = eigh(h_full)
    right = np.diag(np.r_[np.zeros(half), np.ones(half)])
    results = []
    for t in (t1, t2):
        u = (states * np.exp(-1j * energy * t)) @ states.T
        moved = u.conj().T @ right @ u - right
        a = moved @ occupation
        b = moved @ hole
        results.append((np.trace(a).real, np.sum(a * b.T).real))
    return (np.array(results[1]) - np.array(results[0])) / (t2 - t1)


def binomial_slope(link, bias, kT):
    """Variance growth when each attempt moves +1, -1 or 0 electrons."""
    x = np.linspace(-2, 2, 8001)
    cos2k = x**2 / 2 - 1
    tau = 4 * link**2 * (1 - x**2 / 4) / (1 - 2 * link**2 * cos2k + link**4)
    p_f = tau * filled(x, bias / 2, kT) * empty(x, -bias / 2, kT)
    p_b = tau * filled(x, -bias / 2, kT) * empty(x, bias / 2, kT)
    return trapezoid(p_f + p_b - (p_f - p_b)**2, x) / (2 * np.pi)


kT_c, bias_c = 0.1, 0.2
weak, strong = 0.05, 0.5
mean_w, var_w = chain_slopes(weak, bias_c, kT_c)
mean_s, var_s = chain_slopes(strong, bias_c, kT_c)
coth_c = coth(bias_c / (2 * kT_c))
assert abs(var_w / mean_w / coth_c - 1) < 5e-3
assert abs(var_s / binomial_slope(strong, bias_c, kT_c) - 1) < 5e-3
assert var_s / mean_s < 0.9 * coth_c          # open channel: Poisson fails
_, var_zero = chain_slopes(strong, 0.0, kT_c)
small = 0.01
g_chain = chain_slopes(strong, small, kT_c)[0] / small
assert abs(var_zero / (2 * kT_c * g_chain) - 1) < 5e-3   # Johnson, open channel
tau_weak = 4 * weak**2 / (1 + weak**2)**2
tau_strong = 4 * strong**2 / (1 + strong**2)**2

# ---------- random event times: periodogram of two opposed Poisson streams
rng = np.random.default_rng(7)
runs, span, u_sim = 400, 100.0, 1.0
rate_f = 3.0
rate_b = rate_f * np.exp(-2 * u_sim)
tones = np.arange(1, 21) / span
amplitude = np.zeros((runs, tones.size), complex)
net = np.zeros(runs)
for rate, sign in ((rate_f, 1), (rate_b, -1)):
    n_max = int(rate * span + 10 * np.sqrt(rate * span) + 20)
    times = np.cumsum(rng.exponential(1 / rate, (runs, n_max)), axis=1)
    assert times[:, -1].min() > span
    inside = times < span
    net += sign * inside.sum(axis=1)
    for j, f in enumerate(tones):
        wave = np.exp(2j * np.pi * f * times)
        amplitude[:, j] += sign * (wave * inside).sum(axis=1)
s_sim = 2 * np.mean(np.abs(amplitude)**2) / span
ratio_sim = s_sim / (2 * net.mean() / span)
# 8000 independent periodogram values: statistical error near 1 percent
assert abs(ratio_sim / coth(u_sim) - 1) < 0.05

# ---------- quadrature checks of closed forms (kT = 1)
x = np.linspace(-45, 45, 40001)
v = 2.0
fl, fr = filled(x, v / 2, 1), filled(x, -v / 2, 1)
el, er = empty(x, v / 2, 1), empty(x, -v / 2, 1)
assert abs(trapezoid(fl * er, x) - v / (1 - np.exp(-v))) < 1e-6
assert abs(trapezoid((fl - fr)**2, x) - (v * coth(v / 2) - 2)) < 1e-6
quantum = 1.7                                  # boson energy
n_b = 1 / np.expm1(quantum)
g_em, g_ab = np.exp(0.1 * x), 1 / (1 + 0.01 * x**2)
f_dn, f_up = filled(x - quantum, -v / 2, 1), filled(x + quantum, -v / 2, 1)
e_dn, e_up = empty(x - quantum, -v / 2, 1), empty(x + quantum, -v / 2, 1)
go = trapezoid(fl * (g_em * e_dn * (n_b + 1) + g_ab * e_up * n_b), x)
back = trapezoid(el * (g_em * f_dn * n_b + g_ab * f_up * (n_b + 1)), x)
assert abs(go / back / np.exp(v) - 1) < 1e-6
u = 0.01
assert abs((u * coth(u) - 1) / (u**2 / 3) - 1) < 1e-4
u = 4.0
assert abs((coth(u) - 1) / (2 * np.exp(-2 * u)) - 1) < 1e-3

# ---------- model MgO junction (rough typical values)
# Transmission is the bare WKB exponential, without a wavefunction-matching
# prefactor, so the absolute resistance, rates, currents and noise levels are
# those of this model; a real conductance may differ by a factor of a few.
temp = 300.0
area = 10e-12
thick = 1.8e-9
height_eV = 1.0
mass = 0.4 * const.m_e
kT_eV = kB * temp / e
zn, zw = np.polynomial.legendre.leggauss(12)
zn, zw = (zn + 1) / 2, zw / 2
qn, qw = np.polynomial.legendre.leggauss(60)
kappa0 = np.sqrt(2 * mass * height_eV * e) / hbar
q_max = 30 * kappa0 / thick
qn, qw = (qn + 1) * q_max / 2, qw * q_max / 2   # squared transverse wavevector


def channel_sums(V):
    """Energy grid (eV), sum of transmissions, sum of their squares."""
    edge = abs(V) / 2 + 15 * kT_eV
    E = np.linspace(-edge, edge, 601)
    top = height_eV + V / 2 - V * zn
    k2 = 2 * mass * e * (top[None, :] - E[:, None]) / hbar**2
    decay = np.sqrt(k2[:, None, :] + qn[None, :, None]) @ zw
    tau = np.exp(-2 * thick * decay)
    pref = area / (4 * np.pi)
    return E, pref * tau @ qw, pref * tau**2 @ qw


def junction(V, t_left=temp, t_right=temp):
    """Forward rate, backward rate, current, neglected noise fraction."""
    E, s1, s2 = channel_sums(V)
    a, b = kB * t_left / e, kB * t_right / e
    f_l, f_r = filled(E, V / 2, a), filled(E, -V / 2, b)
    fwd = 2 * e / h * trapezoid(s1 * f_l * empty(E, -V / 2, b), E)
    bwd = 2 * e / h * trapezoid(s1 * f_r * empty(E, V / 2, a), E)
    current = 2 * e**2 / h * trapezoid(s1 * (f_l - f_r), E)
    lost = 2 * e / h * trapezoid(s2 * (f_l - f_r)**2, E) / (fwd + bwd)
    return fwd, bwd, current, lost


def slope_G(V, dV=1e-3):
    return (junction(V + dV)[2] - junction(V - dV)[2]) / (2 * dV)


G0 = slope_G(0.0)
johnson = 4 * kB * temp * G0
fwd0, bwd0, _, _ = junction(0.0)
assert abs(2 * e**2 * (fwd0 + bwd0) / johnson - 1) < 1e-4
biases = [0.01, 0.05, 0.1, 0.2]
data = {}
for V in biases:
    fwd, bwd, current, lost = junction(V)
    S = 2 * e**2 * (fwd + bwd)
    assert abs(S / (2 * e * current * coth(V / (2 * kT_eV))) - 1) < 1e-5
    data[V] = (fwd, bwd, current, lost, S)
assert abs(data[0.2][4] / (2 * e * data[0.2][2]) - 1) < 2e-3

# ---------- unequal electrode temperatures
f_h, b_h, i_h, _ = junction(0.05, temp, temp + 10)
hot_error = 2 * e**2 * (f_h + b_h) / (2 * e * i_h * coth(0.05 / (2 * kT_eV))) - 1
assert abs(hot_error) > 1e-3

# ---------- sensor response and neglected effects (rough typical values)
tmr, b_range, v_half = 1.0, 5e-3, 0.5
swing = tmr / (2 + tmr)
g_par, g_anti = 1 + swing, 1 - swing
assert abs(g_par / g_anti - 1 - tmr) < 1e-12
damping, m_sat, free_thick = 0.01, 1.0e6, 3e-9
gamma = const.physical_constants["electron gyromag. ratio"][0]
volume = area * free_thick
w = 2 * np.pi * 1e4
stiff_z = const.mu_0 * m_sat
K = np.array([[b_range - 1j * w * damping / gamma, -1j * w / gamma],
              [1j * w / gamma, stiff_z - 1j * w * damping / gamma]])
chi = np.linalg.inv(K)[0, 0]
s_field = 4 * kB * temp * chi.imag / (w * m_sat * volume) / abs(chi)**2
s_field_formula = 4 * kB * temp * damping / (gamma * m_sat * volume)
assert abs(s_field / s_field_formula - 1) < 1e-3
hooge = 1e-9                                   # um^2
cap = const.epsilon_0 * 9.8 * area / thick
f_rc = G0 / (2 * np.pi * cap)
r_th = 100e-9 / (1.4 * area)                   # 100 nm SiO2 below, no spreading

print(f"chain: kT {kT_c}, bias {bias_c} (hopping units), coth = {coth_c:.4f}")
print(f"chain weak link: transmission {tau_weak:.4f}, var/mean {var_w/mean_w:.4f}")
print(f"chain strong link: transmission {tau_strong:.3f}, var/mean {var_s/mean_s:.4f}")
print(f"  binomial prediction {binomial_slope(strong, bias_c, kT_c)/mean_s:.4f}")
print(f"chain zero bias: variance rate/(2kTG) = {var_zero/(2*kT_c*g_chain):.5f}")
print(f"random events: S/2eI = {ratio_sim:.3f}, coth(1) = {coth(u_sim):.3f}")
print(f"junction: T {temp:.0f} K, area {area*1e12:.0f} um2, MgO {thick*1e9:.1f} nm")
print(f"  barrier {height_eV:.1f} eV, mass {mass/const.m_e:.1f} m_e")
print(f"kT/e = {kT_eV*1e3:.2f} mV, 2kT/e = {2*kT_eV*1e3:.2f} mV")
print(f"zero-bias resistance = {1/G0:.1f} ohm")
print(f"resistance-area product = {area*1e12/G0/1e3:.2f} kohm um2")
print(f"V=0: each rate = {fwd0:.4e} 1/s")
print(f"V=0: noise = {np.sqrt(johnson)*1e12:.3f} pA/rtHz, S = {johnson:.4e} A2/Hz")
for V in biases:
    fwd, bwd, current, lost, S = data[V]
    print(f"V={V*1e3:.0f} mV: I = {current*1e6:.3f} uA, S = {S:.4e} A2/Hz")
    print(f"  root S = {np.sqrt(S)*1e12:.3f} pA/rtHz, S/2eI = {S/(2*e*current):.4f}")
    b_noise = np.sqrt(S) * b_range / (swing * current)
    print(f"  field noise = {b_noise*1e9:.3f} nT/rtHz")
fwd, bwd, current, lost, S = data[0.05]
print(f"50 mV: forward {fwd:.4e} 1/s, backward {bwd:.4e} 1/s")
print(f"50 mV: rate ratio = {fwd/bwd:.4f}, eV/2kT = {0.05/(2*kT_eV):.4f}")
print(f"50 mV: 2eI = {2*e*current:.4e} A2/Hz")
print(f"50 mV: adding 2eI and 4kTG0 overstates S by {100*((2*e*current+johnson)/S-1):.1f} %")
r_d = 1 / slope_G(0.05)
print(f"50 mV: dV/dI = {r_d:.1f} ohm, voltage noise {np.sqrt(S)*r_d*1e9:.3f} nV/rtHz")
v_one = 2 * kT_eV * np.arctanh(1 / 1.01)
print(f"S within 1 % of 2eI above {v_one*1e3:.1f} mV")
print(f"TMR {100*tmr:.0f} %, swing p {swing:.4f}, field range {b_range*1e3:.0f} mT")
print("neglected effects (rough inputs):")
print(f"1/f strength {hooge:.0e} um2; damping {damping}, Ms {m_sat/1e6:.1f} MA/m, "
      f"free layer {free_thick*1e9:.0f} nm")
print(f"thermal magnetic noise = {np.sqrt(s_field)*1e9:.3f} nT/rtHz")
for V in (0.05, 0.2):
    _, _, current, lost, S = data[V]
    corner = hooge * current**2 / (area * 1e12 * S)
    tmr_v = tmr * (1 - V / (2 * v_half))
    p_loss = 1 - tmr_v / (2 + tmr_v) / swing
    print(f"{V*1e3:.0f} mV: 1/f corner {corner/1e3:.1f} kHz, swing loss {100*p_loss:.1f} %")
    print(f"  heating {V*current*r_th:.3f} K, finite-transmission loss {lost:.1e}")
    print(f"  oxide field {V/thick/1e8:.2f} MV/cm (breakdown roughly 10)")
print(f"right electrode 10 K hotter, 50 mV: S off by {100*hot_error:.2f} %")
print(f"capacitance {cap*1e12:.3f} pF, RC frequency {f_rc/1e6:.0f} MHz")
print(f"hf/kT at RC frequency = {h*f_rc/(kB*temp):.1e}")
print(f"one-electron voltage step e/C = {e/cap*1e6:.3f} uV")
print("tests ok")
```

Printed output:

```
chain: kT 0.1, bias 0.2 (hopping units), coth = 1.3130
chain weak link: transmission 0.0100, var/mean 1.3099
chain strong link: transmission 0.640, var/mean 1.1126
  binomial prediction 1.1126
chain zero bias: variance rate/(2kTG) = 1.00000
random events: S/2eI = 1.304, coth(1) = 1.313
junction: T 300 K, area 10 um2, MgO 1.8 nm
  barrier 1.0 eV, mass 0.4 m_e
kT/e = 25.85 mV, 2kT/e = 51.70 mV
zero-bias resistance = 932.5 ohm
resistance-area product = 9.33 kohm um2
V=0: each rate = 1.7303e+14 1/s
V=0: noise = 4.215 pA/rtHz, S = 1.7766e-23 A2/Hz
V=10 mV: I = 10.725 uA, S = 1.7990e-23 A2/Hz
  root S = 4.241 pA/rtHz, S/2eI = 5.2347
  field noise = 5.932 nT/rtHz
V=50 mV: I = 53.807 uA, S = 2.3069e-23 A2/Hz
  root S = 4.803 pA/rtHz, S/2eI = 1.3380
  field noise = 1.339 nT/rtHz
V=100 mV: I = 108.768 uA, S = 3.6341e-23 A2/Hz
  root S = 6.028 pA/rtHz, S/2eI = 1.0427
  field noise = 0.831 nT/rtHz
V=200 mV: I = 227.000 uA, S = 7.2802e-23 A2/Hz
  root S = 8.532 pA/rtHz, S/2eI = 1.0009
  field noise = 0.564 nT/rtHz
50 mV: forward 3.9259e+14 1/s, backward 5.6752e+13 1/s
50 mV: rate ratio = 6.9177, eV/2kT = 0.9670
50 mV: 2eI = 1.7242e-23 A2/Hz
50 mV: adding 2eI and 4kTG0 overstates S by 51.8 %
50 mV: dV/dI = 922.7 ohm, voltage noise 4.432 nV/rtHz
S within 1 % of 2eI above 137.1 mV
TMR 100 %, swing p 0.3333, field range 5 mT
neglected effects (rough inputs):
1/f strength 1e-09 um2; damping 0.01, Ms 1.0 MA/m, free layer 3 nm
thermal magnetic noise = 0.177 nT/rtHz
50 mV: 1/f corner 12.6 kHz, swing loss 3.4 %
  heating 0.019 K, finite-transmission loss 9.6e-07
  oxide field 0.28 MV/cm (breakdown roughly 10)
200 mV: 1/f corner 70.8 kHz, swing loss 14.3 %
  heating 0.324 K, finite-transmission loss 3.5e-06
  oxide field 1.11 MV/cm (breakdown roughly 10)
right electrode 10 K hotter, 50 mV: S off by 1.49 %
capacitance 0.482 pF, RC frequency 354 MHz
hf/kT at RC frequency = 5.7e-05
one-electron voltage step e/C = 0.332 uV
tests ok
```
